**Recombination and dissociation probabilities of a wall in equilibrium**

The program tests the relation delta = gamma n_A/(sqrt(2) n_A2) for a wall in equilibrium with atoms A and molecules A2. Here gamma is the fraction of incident atoms that leave inside molecules, delta is half the mean number of free atoms released per incident molecule, and n_A and n_A2 are the equilibrium densities at the wall temperature. A stochastic simulation follows labelled atoms on a sparse and a crowded model surface, where adsorbed atoms are taken as fully mixed so that any two can react, and the program asserts agreement with the relation within 4 percent. It also asserts that the relation fails when the atom density is tripled and when one reverse coefficient is falsified. Further assertions cover the gas fluxes, four equilibrium pressures, the upper limit on gamma and the limit of fast exchange with gas atoms. For hydrogen at 2300 K and 1 Torr, with an H2 curve computed in the cc-pVTZ basis and round surface parameters, the output gives gamma = 0.341 and delta = 0.084. For a wall at 350 K with a chosen gamma of 0.001, the equilibrium delta is a few times 1e-32, whereas inserting a plasma density ratio of 0.1 would give 7e-5.

## Verification by program

```python
# Result under test, for a wall in equilibrium with atoms A and molecules A2:
#     delta = gamma * n_A / (sqrt(2) * n_A2)
# gamma: fraction of incident atoms that finally leave inside molecules.
# delta: half the mean number of free atoms released per incident molecule.
# n_A, n_A2: equilibrium number densities at the wall temperature.
# K = n_A^2/n_A2. The example is hydrogen; SI units unless a name says otherwise.
import random
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, cc

HARTREE = sc.physical_constants["Hartree energy"][0]
HARTREE_EV = HARTREE / sc.e
MASS_H = sc.m_p + sc.m_e
REDUCED_MASS = MASS_H / (2 * sc.m_e)      # atomic units
SITES = 1.0e19                            # adsorption sites per m^2


# ---------- H2 potential curve: exact two-electron problem in a finite basis
def atom_energy(basis):
    mol = gto.M(atom="H 0 0 0", basis=basis, spin=1, verbose=0)
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return eigh(h, mol.intor("int1e_ovlp"), eigvals_only=True)[0]


def h2_molecule(distance, basis):
    return gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, float(distance))]],
                 unit="Bohr", basis=basis, verbose=0)


def full_ci_energy(distance, basis):
    mol = h2_molecule(distance, basis)
    s_val, s_vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    x = (s_vec / np.sqrt(s_val)) @ s_vec.T
    h = x @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ x
    eri = mol.intor("int2e")
    for _ in range(4):
        eri = np.tensordot(eri, x, axes=(0, 0))
    n = len(h)
    one = np.eye(n)
    ham = np.kron(h, one) + np.kron(one, h)
    ham += eri.transpose(0, 2, 1, 3).reshape(n * n, n * n)
    low = eigh(ham, eigvals_only=True, subset_by_index=[0, 0])[0]
    return low + mol.energy_nuc()


def ccsd_energy(distance, basis):
    # for two electrons, singles and doubles are the complete expansion
    mf = scf.RHF(h2_molecule(distance, basis))
    mf.conv_tol = 1e-11
    mf.kernel()
    solver = cc.CCSD(mf)
    solver.conv_tol = 1e-9
    solver.kernel()
    return solver.e_tot


BASIS = "cc-pvtz"
distances = np.concatenate([np.arange(0.5, 3.25, 0.15),
                            [3.5, 4.0, 4.5, 5.0, 5.5, 6.0, 7.0, 8.0, 10.0]])
two_atoms = 2 * atom_energy(BASIS)
curve = CubicSpline(distances,
                    [full_ci_energy(r, BASIS) - two_atoms for r in distances])
best = minimize_scalar(curve, bounds=(1.2, 1.7), method="bounded")
r_eq, well_depth = best.x, -best.fun
tz_energy = full_ci_energy(1.4, BASIS)
assert abs(tz_energy - ccsd_energy(1.4, BASIS)) < 1e-6
depth_shift = ((2 * atom_energy("cc-pvqz") - ccsd_energy(1.4, "cc-pvqz"))
               - (two_atoms - tz_energy))

# ---------- rovibrational levels on that curve (sinc grid)
step = 0.07
grid = np.arange(0.5, 10.0, step)
index = np.arange(len(grid))
diff = index[:, None] - index[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**np.abs(diff) / safe**2)
kinetic = kinetic / (2 * REDUCED_MASS * step**2)
level_energy, level_weight = [], []
for J in range(36):
    potential = curve(grid) + J * (J + 1) / (2 * REDUCED_MASS * grid**2)
    energies = np.linalg.eigvalsh(kinetic + np.diag(potential))
    for energy in energies[energies < 0]:
        level_energy.append(energy * HARTREE)
        level_weight.append((2 * J + 1) * (3 if J % 2 else 1))
level_energy = np.array(level_energy)
level_weight = np.array(level_weight, dtype=float)
binding_d0 = -level_energy.min() / sc.e


def translational(mass, T):
    return (2 * np.pi * mass * sc.k * T / sc.h**2)**1.5


def equilibrium_constant(T, extra_binding=0.0):
    # atom weight 4 = electron spin 2 times nuclear spin 2
    internal = np.sum(level_weight
                      * np.exp((extra_binding - level_energy) / (sc.k * T)))
    return ((4 * translational(MASS_H, T))**2
            / (translational(2 * MASS_H, T) * internal))


def composition(pressure, T, K):
    total = pressure / (sc.k * T)
    atoms = 2 * total / (1 + np.sqrt(1 + 4 * total / K))
    return atoms, atoms**2 / K


# ---------- flux per unit density, directly from the half-Maxwellian
def flux_per_density(mass, T):
    width = np.sqrt(sc.k * T / mass)
    value = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
    return width * value


T_HOT = 2300.0
P_GAS = 1.0 * sc.torr
K_hot = equilibrium_constant(T_HOT)
n_atom, n_mol = composition(P_GAS, T_HOT, K_hot)
c_atom = flux_per_density(MASS_H, T_HOT)
c_mol = flux_per_density(2 * MASS_H, T_HOT)
mean_speed = np.sqrt(8 * sc.k * T_HOT / (np.pi * MASS_H))
assert abs(c_atom / (mean_speed / 4) - 1) < 1e-8
assert abs(c_mol / (mean_speed / (4 * np.sqrt(2))) - 1) < 1e-8

# rotor-oscillator estimate from the curvature, without the level solver;
# 15 percent allows for stretching and anharmonicity, which it leaves out
kT_au = sc.k * T_HOT / HARTREE
omega = np.sqrt(curve(r_eq, 2) / REDUCED_MASS)
rotor = 1 / (2 * REDUCED_MASS * r_eq**2)
simple_sum = (4 * kT_au / (2 * rotor) * np.exp((well_depth - omega / 2) / kT_au)
              / (1 - np.exp(-omega / kT_au)))
K_simple = ((4 * translational(MASS_H, T_HOT))**2
            / (translational(2 * MASS_H, T_HOT) * simple_sum))
assert abs(K_simple / K_hot - 1) < 0.15


# ---------- model surface with thermodynamically fixed reverse coefficients
def make_wall(binding_ev, stick_atom=0.5, stick_mol=0.3, pickup=0.05):
    leave = 1e13 * np.exp(-binding_ev * sc.e / (sc.k * T_HOT))
    pair = stick_mol * c_mol * leave**2 * SITES / (stick_atom**2 * c_atom**2 * K_hot)
    split = pickup * stick_atom * c_atom**2 * K_hot / (leave * SITES * c_mol)
    assert split + stick_mol <= 1
    return SimpleNamespace(stick_atom=stick_atom, stick_mol=stick_mol,
                           pickup=pickup, leave=leave, pair=pair, split=split)


def trace_mean_field(w, atoms, molecules):
    a, b = c_atom * atoms / SITES, c_mol * molecules / SITES

    def net_gain(theta):
        free = 1 - theta
        return (w.stick_atom * a * free - w.leave * theta - w.pickup * a * theta
                + w.split * b * free - 2 * w.pair * theta**2
                + 2 * w.stick_mol * b * free**2)

    theta = brentq(net_gain, 0, 1, xtol=1e-15)
    as_molecule = w.pickup * a + 2 * w.pair * theta
    f = as_molecule / (as_molecule + w.leave)
    free = 1 - theta
    gamma = w.pickup * theta + w.stick_atom * free * f
    delta = w.split * free * (2 - f) / 2 + w.stick_mol * free**2 * (1 - f)
    return gamma, delta, theta, f


def trace_by_simulation(w, atoms, molecules, seed, events=450000):
    # each adsorbed atom carries its origin: 0 = gas atom, 1 = gas molecule
    rng = random.Random(seed)
    rnd = rng.random
    N = 1000
    a, b = c_atom * atoms / SITES, c_mol * molecules / SITES
    theta_start = trace_mean_field(w, atoms, molecules)[2]
    tags = [0] * int(N * theta_start)
    time, atom_to_mol, mol_to_atom = 0.0, 0, 0

    def take():
        i = int(rnd() * len(tags))
        tags[i], tags[-1] = tags[-1], tags[i]
        return tags.pop()

    for event in range(events):
        if event == 50000:
            time, atom_to_mol, mol_to_atom = 0.0, 0, 0
        n = len(tags)
        free = N - n
        r1 = w.stick_atom * a * free
        r2 = r1 + w.leave * n
        r3 = r2 + w.pickup * a * n
        r4 = r3 + w.split * b * free
        r5 = r4 + w.pair * n * (n - 1) / N
        total = r5 + w.stick_mol * b * free * (free - 1) / N
        time += 1 / total
        pick = rnd() * total
        if pick < r1:
            tags.append(0)
        elif pick < r2:
            mol_to_atom += take()
        elif pick < r3:
            atom_to_mol += 2 - take()
        elif pick < r4:
            mol_to_atom += 1
            tags.append(1)
        elif pick < r5:
            atom_to_mol += 2 - take() - take()
        else:
            tags.append(1)
            tags.append(1)
    return atom_to_mol / (a * N * time), mol_to_atom / (2 * b * N * time)


def relation(gamma, atoms, molecules):
    return gamma * atoms / (np.sqrt(2) * molecules)


sparse, crowded = make_wall(3.0), make_wall(3.9)
simulated, traced = {}, {}
for name, wall, seed in (("sparse", sparse, 11), ("crowded", crowded, 12)):
    g_sim, d_sim = trace_by_simulation(wall, n_atom, n_mol, seed)
    traced[name] = trace_mean_field(wall, n_atom, n_mol)
    simulated[name] = (g_sim, d_sim)
    # 4 percent covers counting noise of the finite random sample
    assert abs(d_sim / relation(g_sim, n_atom, n_mol) - 1) < 0.04
    assert abs(g_sim / traced[name][0] - 1) < 0.04
    assert abs(d_sim / traced[name][1] - 1) < 0.04

# out of equilibrium the relation with the actual densities must fail
g_off, d_off = trace_by_simulation(sparse, 3 * n_atom, n_mol, 13)
off_ratio = d_off / relation(g_off, 3 * n_atom, n_mol)
g_ref, d_ref = trace_mean_field(sparse, 3 * n_atom, n_mol)[:2]
assert abs(g_off / g_ref - 1) < 0.04 and abs(d_off / d_ref - 1) < 0.04
assert off_ratio < 0.7

# a wall that violates reversibility must fail at equilibrium densities
false_wall = SimpleNamespace(**vars(crowded))
false_wall.split *= 5
g_bad, d_bad = trace_mean_field(false_wall, n_atom, n_mol)[:2]
false_ratio = d_bad / relation(g_bad, n_atom, n_mol)
assert false_ratio > 1.3

# the same coefficients must obey the relation at every equilibrium pressure
pressure_rows = []
for torr in (0.01, 0.1, 1.0, 10.0):
    na, nm = composition(torr * sc.torr, T_HOT, K_hot)
    for wall in (sparse, crowded):
        g, d = trace_mean_field(wall, na, nm)[:2]
        assert abs(d / relation(g, na, nm) - 1) < 1e-7
        assert g <= np.sqrt(2) * nm / na
    g, d = trace_mean_field(sparse, na, nm)[:2]
    pressure_rows.append((torr, na / nm, g, d, np.sqrt(2) * nm / na))

# fast exchange with gas atoms: n_A alone fixes the surface state
fast = make_wall(3.0, stick_mol=1e-6, pickup=1e-6)
g_fast, d_fast = trace_mean_field(fast, n_atom, 10 * n_mol)[:2]
fast_ratio = d_fast / (g_fast * K_hot / (np.sqrt(2) * n_atom))
assert abs(fast_ratio - 1) < 1e-3

# ---------- worked numbers and neglected effects
gamma_hot, delta_hot, theta_hot, f_hot = traced["sparse"]
delta_formula = relation(gamma_hot, n_atom, n_mol)
delta_pure = trace_mean_field(sparse, 0.0, n_mol)[1]
na_q, nm_q = composition(P_GAS, T_HOT,
                         equilibrium_constant(T_HOT, depth_shift * HARTREE))
na_t, nm_t = composition(P_GAS, T_HOT + 50, equilibrium_constant(T_HOT + 50))
basis_factor = (na_q / nm_q) / (n_atom / n_mol)
temperature_factor = (na_t / nm_t) / (n_atom / n_mol)
T_ARRIVE, BARRIER_EV = 1200.0, 0.1
barrier_factor = np.exp(-BARRIER_EV * sc.e / sc.k * (1 / T_ARRIVE - 1 / T_HOT))


def passing_fraction(T):
    # flux-weighted share of molecules with normal energy above the barrier
    start = np.sqrt(2 * BARRIER_EV * sc.e / (sc.k * T))
    return quad(lambda u: u * np.exp(-u * u / 2), start, 15)[0]


assert abs(passing_fraction(T_ARRIVE) / passing_fraction(T_HOT)
           / barrier_factor - 1) < 1e-6
DIAMETER_H2, FILAMENT = 0.27e-9, 0.5e-3
free_path = sc.k * T_HOT / (np.sqrt(2) * np.pi * DIAMETER_H2**2 * P_GAS)
degeneracy = n_atom / translational(MASS_H, T_HOT)

T_COOL, GAMMA_COOL, PLASMA_RATIO = 350.0, 1e-3, 0.1
K_cool = equilibrium_constant(T_COOL)
na_c, nm_c = composition(P_GAS, T_COOL, K_cool)
delta_cool = relation(GAMMA_COOL, na_c, nm_c)
delta_naive = GAMMA_COOL * PLASMA_RATIO / np.sqrt(2)

print("H2 CURVE, full CI in cc-pVTZ")
print(f"equilibrium distance = {r_eq * sc.value('Bohr radius') * 1e9:.5f} nm")
print(f"well depth D_e = {well_depth * HARTREE_EV:.4f} eV")
print(f"dissociation energy D_0 = {binding_d0:.4f} eV")
print(f"D_e change, cc-pVTZ to cc-pVQZ = {depth_shift * HARTREE_EV:.4f} eV")
print(f"K(rotor-oscillator)/K(level sum) at hot wall = {K_simple / K_hot:.4f}")
print("HOT FILAMENT, equilibrium gas")
print(f"temperature = {T_HOT:.0f} K; pressure = {P_GAS / sc.torr:.2f} Torr")
print(f"K = n_A^2/n_A2 = {K_hot * 1e-6:.4e} cm^-3")
print(f"n_A = {n_atom * 1e-6:.4e} cm^-3; n_A2 = {n_mol * 1e-6:.4e} cm^-3")
print(f"n_A/n_A2 = {n_atom / n_mol:.4f}")
print(f"mean speed: atom = {4 * c_atom:.1f} m/s; molecule = {4 * c_mol:.1f} m/s")
print(f"flux: atoms = {c_atom * n_atom * 1e-4:.4e} cm^-2 s^-1")
print(f"flux: molecules = {c_mol * n_mol * 1e-4:.4e} cm^-2 s^-1")
print("MODEL SURFACE, sparse case (binding 3.0 eV, prefactor 1e13 s^-1)")
print(f"site density = {SITES * 1e-4:.1e} cm^-2")
print(f"s_A = {sparse.stick_atom}; s_M = {sparse.stick_mol}; p = {sparse.pickup}")
print(f"atom desorption rate = {sparse.leave:.4e} s^-1")
print(f"pair coefficient = {sparse.pair:.4e} s^-1; q = {sparse.split:.4e}")
print(f"coverage theta = {theta_hot:.5f}; molecular exit share f = {f_hot:.4f}")
print(f"gamma, traced = {gamma_hot:.5f}")
print(f"delta, relation = {delta_formula:.5f}; delta, traced = {delta_hot:.5f}")
print("TAGGED-ATOM SIMULATION")
for name in ("sparse", "crowded"):
    g, d = simulated[name]
    print(f"{name}: gamma = {g:.4f}; delta = {d:.4f}; "
          f"relation gives {relation(g, n_atom, n_mol):.4f}")
print(f"crowded case (3.9 eV): theta = {traced['crowded'][2]:.4f}; "
      f"q = {crowded.split:.4f}")
print(f"n_A tripled: gamma = {g_off:.4f}; delta = {d_off:.4f}")
print(f"n_A tripled: delta/(relation) = {off_ratio:.3f}")
print(f"q falsified fivefold: delta/(relation) = {false_ratio:.3f}")
print(f"fast exchange, n_A2 x 10: delta/(gamma K/(sqrt2 n_A)) = {fast_ratio:.5f}")
print("PRESSURE SERIES, sparse surface at equilibrium")
for torr, ratio, g, d, bound in pressure_rows:
    print(f"{torr:g} Torr: n_A/n_A2 = {ratio:.4f}; gamma = {g:.4f}; "
          f"delta = {d:.4f}; gamma limit = {min(1.0, bound):.4f}")
print("NEGLECTED EFFECTS, hot filament")
print(f"cc-pVQZ well depth: n_A/n_A2 times {basis_factor:.4f}")
print(f"filament 50 K hotter: n_A/n_A2 times {temperature_factor:.4f}")
print(f"no incident atoms, same n_A2: delta = {delta_pure:.5f}")
print(f"gas at {T_ARRIVE:.0f} K, barrier {BARRIER_EV} eV: "
      f"sticking times {barrier_factor:.3f}")
print(f"assumed H2 collision diameter = {DIAMETER_H2 * 1e9:.2f} nm")
print(f"mean free path = {free_path * 1e3:.3f} mm; "
      f"filament diameter = {FILAMENT * 1e3:.2f} mm")
print(f"atom density times thermal wavelength cubed = {degeneracy:.2e}")
print("COOL WALL")
print(f"temperature = {T_COOL:.0f} K; pressure = {P_GAS / sc.torr:.2f} Torr; "
      f"chosen gamma = {GAMMA_COOL:g}")
print(f"K = {K_cool * 1e-6:.3e} cm^-3; equilibrium n_A/n_A2 = {na_c / nm_c:.3e}")
print(f"delta at equilibrium = {delta_cool:.3e}")
print(f"wrong delta from plasma n_A/n_A2 = {PLASMA_RATIO}: {delta_naive:.3e}")
print("success")
```

Printed output:

```
H2 CURVE, full CI in cc-pVTZ
equilibrium distance = 0.07425 nm
well depth D_e = 4.6999 eV
dissociation energy D_0 = 4.4294 eV
D_e change, cc-pVTZ to cc-pVQZ = 0.0324 eV
K(rotor-oscillator)/K(level sum) at hot wall = 1.0987
HOT FILAMENT, equilibrium gas
temperature = 2300 K; pressure = 1.00 Torr
K = n_A^2/n_A2 = 3.7705e+14 cm^-3
n_A = 1.0837e+15 cm^-3; n_A2 = 3.1148e+15 cm^-3
n_A/n_A2 = 0.3479
mean speed: atom = 6951.2 m/s; molecule = 4915.2 m/s
flux: atoms = 1.8833e+20 cm^-2 s^-1
flux: molecules = 3.8275e+20 cm^-2 s^-1
MODEL SURFACE, sparse case (binding 3.0 eV, prefactor 1e13 s^-1)
site density = 1.0e+15 cm^-2
s_A = 0.5; s_M = 0.3; p = 0.05
atom desorption rate = 2.6692e+06 s^-1
pair coefficient = 9.2262e+07 s^-1; q = 8.6791e-04
coverage theta = 0.03408; molecular exit share f = 0.7023
gamma, traced = 0.34089
delta, relation = 0.08387; delta, traced = 0.08387
TAGGED-ATOM SIMULATION
sparse: gamma = 0.3398; delta = 0.0831; relation gives 0.0836
crowded: gamma = 0.0933; delta = 0.0230; relation gives 0.0229
crowded case (3.9 eV): theta = 0.7679; q = 0.0814
n_A tripled: gamma = 0.3626; delta = 0.0677
n_A tripled: delta/(relation) = 0.253
q falsified fivefold: delta/(relation) = 2.694
fast exchange, n_A2 x 10: delta/(gamma K/(sqrt2 n_A)) = 0.99993
PRESSURE SERIES, sparse surface at equilibrium
0.01 Torr: n_A/n_A2 = 9.8888; gamma = 0.0395; delta = 0.2764; gamma limit = 0.1430
0.1 Torr: n_A/n_A2 = 1.4977; gamma = 0.1790; delta = 0.1896; gamma limit = 0.9443
1 Torr: n_A/n_A2 = 0.3479; gamma = 0.3409; delta = 0.0839; gamma limit = 1.0000
10 Torr: n_A/n_A2 = 0.0994; gamma = 0.3989; delta = 0.0280; gamma limit = 1.0000
NEGLECTED EFFECTS, hot filament
cc-pVQZ well depth: n_A/n_A2 times 0.9109
filament 50 K hotter: n_A/n_A2 times 1.3407
no incident atoms, same n_A2: delta = 0.09751
gas at 1200 K, barrier 0.1 eV: sticking times 0.630
assumed H2 collision diameter = 0.27 nm
mean free path = 0.735 mm; filament diameter = 0.50 mm
atom density times thermal wavelength cubed = 5.17e-11
COOL WALL
temperature = 350 K; pressure = 1.00 Torr; chosen gamma = 0.001
K = 1.300e-40 cm^-3; equilibrium n_A/n_A2 = 6.864e-29
delta at equilibrium = 4.854e-32
wrong delta from plasma n_A/n_A2 = 0.1: 7.071e-05
success
```
